Birch stress-strain coefficients of a crystal under initial stress, with silicon in [100] tension

A crystal that already carries a stress s is strained a little further. The coefficients that give the resulting change of Cauchy stress differ from the second derivatives of the energy by terms linear in s. This text derives those terms, specialises them to pressure and to uniaxial tension, and evaluates them for a silicon bar pulled along [100].

1. Premises and conventions

An underscore marks indices, which run from 1 to 3. A repeated index is summed. δ_ij is the Kronecker delta. Stress is positive in tension, so a pressure P is the stress −P δ_ij.

The reference state is the loaded crystal, homogeneous and in equilibrium under the Cauchy stress s_ij. A further uniform deformation moves the point X_i to x_i = F_ij X_j, with

F_ij = δ_ij + u_ij.

The displacement gradient u_ij splits into a symmetric strain and an antisymmetric rotation:

e_ij = (u_ij + u_ji)/2,  ω_ij = (u_ij − u_ji)/2.

The Lagrangian strain measured from the loaded state is

η_ij = (F_ki F_kj − δ_ij)/2 = e_ij + u_ki u_kj/2.

The material is elastic. Its energy W per unit volume of the loaded state is a smooth function of η alone. W is the Helmholtz free energy if the temperature is held constant, and the internal energy if the entropy is held constant. Derivatives with respect to η_ij are taken symmetric in i and j. The coefficients C_ijkl are defined at the loaded state:

C_ijkl = ∂²W/∂η_ij ∂η_kl at η = 0.

Since the order of differentiation does not matter, C_ijkl = C_klij.

2. Cauchy stress from the energy

Let the deformed crystal undergo a further small change δF_ij = δg_ik F_kj, and let δd_ij be the symmetric part of δg_ij. The Cauchy stress σ_ij does the work σ_ij δd_ij per unit current volume. Per unit volume of the loaded state this is J σ_ij δd_ij, where J = det F.

Varying the definition of η gives δη_mn = F_im δd_ij F_jn, because the antisymmetric part of δg cancels. With S_mn = ∂W/∂η_mn, the energy change is

δW = S_mn F_im F_jn δd_ij.

Equating energy change and work for every symmetric δd_ij gives

σ_ij = (1/J) F_im S_mn F_jn.

At F_ij = δ_ij this reads σ_ij = S_ij, so the first derivative of W at the loaded state is s_ij.

3. Linearisation

To first order in u_ij, three expansions are needed:

S_mn = s_mn + C_mnkl e_kl
1/J = 1 − e_kk
F_im = δ_im + u_im

Inserting them and keeping first-order terms gives

σ_ij − s_ij = C_ijkl e_kl + u_im s_mj + s_im u_jm − s_ij e_kk.

Now put u_ij = e_ij + ω_ij and use ω_jm = −ω_mj:

σ_ij − s_ij = C_ijkl e_kl + e_im s_mj + s_im e_mj − s_ij e_kk + (ω_im s_mj − s_im ω_mj).

The bracket is the change of stress components caused by turning the loaded crystal. It contains no strain. For an increment without rotation, ω_ij = 0 and the bracket vanishes.

4. The Birch coefficients

The remaining terms are linear in e_kl, so they can be written as σ_ij − s_ij = B_ijkl e_kl. Because e_kl is symmetric, the part of B_ijkl that is antisymmetric in k and l would contribute nothing, and B_ijkl is chosen symmetric in k and l. The two product terms then become

e_im s_mj = (1/2)(s_jl δ_ik + s_jk δ_il) e_kl
s_im e_mj = (1/2)(s_il δ_jk + s_ik δ_jl) e_kl

and the volume term is −s_ij δ_kl e_kl. Collecting the coefficients:

B_ijkl = C_ijkl + (1/2)(s_il δ_jk + s_jl δ_ik + s_ik δ_jl + s_jk δ_il) − s_ij δ_kl.

5. The missing pair symmetry

Exchange the pair ij with the pair kl. C_ijkl is unchanged, and the first four stress terms are permuted among themselves. The last term is the one that changes, so

B_ijkl − B_klij = s_kl δ_ij − s_ij δ_kl.

The last term came from 1/J, the conversion from loaded volume to current volume. The product Jσ_ij therefore has the increment (B_ijkl + s_ij δ_kl) e_kl, whose coefficients do have pair symmetry.

The difference vanishes for all indices if s_ij = −P δ_ij. Conversely, suppose it vanishes for all indices. Choosing ij = 11 and kl = 22 gives s_22 = s_11, and choosing ij = 11 and kl = 12 gives s_12 = 0. The other axes follow in the same way. Hence B has pair symmetry if and only if the initial stress is hydrostatic.

6. Check on a cubic crystal under pressure

Voigt notation replaces the pairs 11, 22, 33, 23, 13, 12 by 1 to 6, with shear strains e4 = e_23 + e_32, e5 = e_13 + e_31 and e6 = e_12 + e_21. The first index of B names the stress and the second names the strain. Setting s_ij = −P δ_ij gives:

B11 = C11 + (1/2)(−4P) + P = C11 − P
B12 = C12 + P
B44 = C44 + (1/2)(−2P) = C44 − P

For a uniform dilation with relative volume change θ, each normal strain is θ/3 and each normal stress changes by −dP. Hence −dP = (B11 + 2B12) θ/3, and the bulk modulus K = −V dP/dV is

K = (B11 + 2B12)/3 = (C11 + 2C12 + P)/3.

7. Uniaxial tension along [100]

Let axis 1 be [100], with s_11 = s and all other components of s_ij zero. A cubic crystal with a fourfold axis along [100] keeps that axis when it is stretched along it with equal lateral stretches. Then C13 = C12, C33 = C22 and C66 = C55, while C22 and C23 may differ from C11 and C12. The general formula gives:

B11 = C11 + (1/2)(s + s + s + s) − s = C11 + s
B12 = B13 = C12 − s
B21 = B31 = C12
B22 = B33 = C22
B23 = B32 = C23
B44 = C44
B55 = B66 = C55 + s/2

The lateral strain e2 changes the cross-section that carries the axial force, which is the origin of −s in B12. An axial strain e1 does the same to the side faces, but these carry no force, so B21 has no such term.

The tangent modulus T is the ratio dσ_1/de1 while the side faces stay free of stress. The two lateral conditions are

0 = B21 e1 + B22 e2 + B23 e3
0 = B21 e1 + B23 e2 + B22 e3

If B22 differs from B23, subtracting them gives e2 = e3. If B22 + B23 is also nonzero, then e2 = −B21 e1/(B22 + B23). Inserting this into dσ_1 = B11 e1 + 2B12 e2 gives

T = B11 − 2B12 B21/(B22 + B23).

In terms of the energy derivatives this is

T = C11 − 2C12²/(C22 + C23) + s [1 + 2C12/(C22 + C23)].

8. A model for the loaded state

The formulas need C_ijkl at the loaded state. To obtain them, take a model crystal with the second-order constants c11, c12 and c44 of unstressed silicon. Its energy per unit unstressed volume is assumed to be quadratic in the Lagrangian strain E_ij measured from the unstressed state. The third-order and higher constants are thus assumed to be zero.

Let λ be the axial stretch and q the square of the lateral stretch. Then E1 = (λ² − 1)/2, E2 = E3 = (q − 1)/2, and the volume ratio is λq. Stress-free side faces require c12 E1 + (c11 + c12) E2 = 0, so

ν = c12/(c11 + c12),  q = 1 − ν(λ² − 1).

The derivative of the energy with respect to E1 is c11 E1 + 2c12 E2 = Y E1, with Y = c11 − 2ν c12. The stress formula of section 2, applied from the unstressed state, gives

s = λ² Y E1/(λq) = λ Y (λ² − 1)/(2q).

A further deformation F changes E_ij by λ_i λ_j η_ij (no sum), where λ_1 = λ and λ_2 = λ_3 = √q. Each derivative with respect to η_ij therefore brings a factor λ_i λ_j. Dividing by λq converts the energy to loaded volume. The results are:

C11 = λ³ c11/q
C12 = λ c12
C22 = q c11/λ
C23 = q c12/λ
C44 = q c44/λ
C55 = λ c44

9. Numerical illustration

The compiled values listed by Oses 2018, with temperature not stated, are c11 = 165.64 GPa, c12 = 63.94 GPa and c44 = 79.51 GPa. They are taken here as the constants of the unstressed crystal. The applied tension is s = 1 GPa.

First, ν = 0.279 and Y = 130.02 GPa. While q is positive, s grows with λ for λ > 1, because the numerator rises and q falls. The given tension therefore fixes one stretch in that range, λ = 1.00757, with q = 0.995766.

The coefficients of the loaded model crystal, in GPa, are:

Energy derivatives:
C11 = 170.15
C12 = 64.42
C22 = 163.70
C23 = 63.19
C44 = 78.58
C55 = 80.11

Birch coefficients:
B11 = 171.15
B12 = 63.42
B21 = 64.42
B22 = 163.70
B23 = 63.19
B44 = 78.58
B55 = 80.61

The difference B12 − B21 = -1.00 GPa equals −s. No elastic constant enters it, so this value does not depend on the assumed energy.

The tangent modulus of the model crystal is T = 135.13 GPa. Direct differentiation of the stress-stretch relation, λ ds/dλ, gives the same value, since de1 = dλ/λ when strain is measured from the current state.

Two mistakes can now be sized. Putting the energy derivatives C in place of B gives 133.57 GPa, which is too low by s[1 + 2C12/(C22 + C23)] = 1.57 GPa. Keeping B11 but using B21 in place of B12, as if B were symmetric, gives 134.57 GPa, too low by s[2C12/(C22 + C23)] = 0.57 GPa. In this model the first error is larger than the applied tension itself.